Why the scalar effective-index method never underestimates the fundamental propagation constant

**Result**

A lossless waveguide is uniform along z and has the real, bounded, piecewise continuous index profile n(x,y). Here x is the lateral and y the vertical coordinate, λ is the vacuum wavelength and k = 2π/λ. A scalar mode ψ(x,y) exp(iβz) obeys

(∂x² + ∂y² + k²n²)ψ = β²ψ. (1)

From here on β² without further label is the top of the spectrum of the operator on the left. When a fundamental guided mode exists, this is its squared propagation constant.

The effective-index method solves two one-dimensional problems in turn. At each x, let k²N²(x) be the top of the spectrum of ∂y² + k²n²(x,y), in which x is only a parameter. Then let β_EI² be the top of the spectrum of ∂x² + k²N²(x). The result is

β_EI² ≥ β². (2)

The sign convention matters. The vertical operator

h_x = −∂y² − k²n²(x,y) (3)

has −k²N²(x) as its lowest value, so the lowest eigenvalue of h_x belongs to the largest local index N. At some x there may be no bound vertical mode. If n² is constant far above and far below the guide, −k²N² is then the bottom of the continuous spectrum, and N² is the larger of these two outer values. A broad wave packet placed in that outer medium has a derivative energy as small as one likes, so it comes arbitrarily close to this value.

Equation (1) contains no charge, mass or ħ, and it reads the same in Gaussian units and in SI.

**First derivation: two inequalities for one integral**

Multiply (1) by −ψ* and integrate over the cross-section. For a function that vanishes at infinity, integration by parts gives −∫ψ*∂x²ψ dx = ∫|∂xψ|² dx, and likewise for y. With ∬|ψ|² dx dy = 1, the left side becomes

E[ψ] = ∬ (|∂xψ|² + |∂yψ|² − k²n²|ψ|²) dx dy, (4)

and the right side becomes −β². The operator is self-adjoint, so E[ψ] for any normalized ψ is an average over its spectrum with non-negative weights that sum to one. An average cannot lie below the lowest value, hence

−β² = inf E[ψ]. (5)

The same averaging argument applies to h_x. At fixed x the slice ψ(x,y) is a function of y whose norm need not be one, so the norm stays in the inequality:

∫ (|∂yψ|² − k²n²|ψ|²) dy ≥ −k²N²(x) ∫ |ψ|² dy. (6)

This is the step in which the vertical operator is replaced by its lowest local value. Integrate (6) over x and add ∬|∂xψ|² to both sides:

E[ψ] ≥ ∬ (|∂xψ|² − k²N²(x)|ψ|²) dx dy. (7)

No local mode has been differentiated with respect to x, so abrupt sidewalls are allowed.

On the right of (7), y is now only a label. At each y the slice is a trial function for the lateral operator −∂x² − k²N²(x), whose lowest value is −β_EI²:

∫ (|∂xψ|² − k²N²|ψ|²) dx ≥ −β_EI² ∫ |ψ|² dx. (8)

Integrate (8) over y and use the normalization. This gives E[ψ] ≥ −β_EI² for every allowed ψ. By (5) the infimum obeys −β² ≥ −β_EI², and multiplication by −1 reverses the inequality into (2).

The physical content is that one field has to serve two purposes. The method lets each vertical slice take its best shape without paying for the lateral change of shape, and this freedom can only raise the propagation constant.

The discarded amounts can be kept. For the normalized fundamental mode define

A = ∬ (|∂yψ|² − k²n²|ψ|² + k²N²|ψ|²) dx dy,

B = ∬ (|∂xψ|² − k²N²|ψ|²) dx dy + β_EI².

Inequality (6) gives A ≥ 0, and (8) gives B ≥ 0. In the sum the terms with N² cancel, and E[ψ] + β_EI² remains. Since E[ψ] = −β²,

β_EI² − β² = A + B. (9)

A measures how far the vertical slices are from the local ground modes. B measures how far the horizontal slices are from the lateral mode of the reduced problem.

Equality requires A = B = 0. From B = 0, every horizontal slice is proportional to the lateral ground mode X(x), so ψ = X(x)g(y). From A = 0, the same g is then the vertical ground mode at every x, so g'' + k²n²g = k²N²(x)g. Dividing by k²g gives

n²(x,y) = N²(x) − g''(y)/(k²g(y)),

which is a sum a(x) + b(y). Conversely, for n² = a(x) + b(y) the vertical step gives k²N² = k²a(x) + μ, where μ is the top of the spectrum of ∂y² + k²b(y). The lateral step adds μ to the top of the spectrum of ∂x² + k²a(x), which is also the value from separation of variables. Equality therefore holds for such a sum.

A rib is not such a sum. For a(x) + b(y), the change of n² between two heights is the same at every x. Between the lower core and the layer removed by etching, n² does not change inside the rib, but it drops from the core value to that of air beside it. For a guided mode of a rib, (2) is therefore strict.

**Second derivation: a differential inequality for the lateral amplitude**

This route starts from the mode equation itself. Assume that a fundamental guided mode exists. It can be chosen real and positive: replacing ψ by |ψ| does not raise E, so |ψ| is also a minimizer and solves (1), and a non-negative solution of this equation that is not identically zero has no zeros. Define the lateral amplitude

F(x) = [∫ ψ² dy]^(1/2) > 0. (10)

Differentiating F² once and dividing by 2 gives

FF' = ∫ ψ ∂xψ dy. (11)

The Cauchy–Schwarz inequality bounds the right side in magnitude by F[∫(∂xψ)² dy]^(1/2). Squaring and dividing by F² yields

F'² ≤ ∫ (∂xψ)² dy. (12)

Differentiate (11) once more:

F'² + FF'' = ∫ (∂xψ)² dy + ∫ ψ ∂x²ψ dy. (13)

The mode equation supplies ∂x²ψ = β²ψ − ∂y²ψ − k²n²ψ. After integration by parts in y, the last integral in (13) is

∫ ψ ∂x²ψ dy = β²F² + ∫ [(∂yψ)² − k²n²ψ²] dy ≥ (β² − k²N²)F², (14)

where the inequality is again the replacement (6). Insert (12) and (14) into (13), cancel F'² and divide by F > 0:

F'' + k²N²(x)F ≥ β²F. (15)

At a sidewall n² jumps and F'' may jump with it, but F and F' stay continuous, because ψ and ∂xψ are continuous in the scalar problem. No extra terms arise there.

Now let X(x) > 0 be the bound lateral ground mode, X'' + k²N²X = β_EI²X. Multiply (15) by X and integrate. Two integrations by parts move the derivatives from F to X. The boundary terms vanish because X, X', F and F' vanish at infinity; for F' this follows from (12). Thus

β_EI² ∫ XF dx = ∫ F(X'' + k²N²X) dx = ∫ X(F'' + k²N²F) dx ≥ β² ∫ XF dx.

The integral of XF is positive, and dividing by it gives (2).

Inequality (15) also limits how far the mode spreads sideways. Suppose N has the constant value N_s for x > a, and let α² = β² − k²N_s² > 0 with α > 0. There F'' ≥ α²F. The combination G = F' + αF satisfies G' − αG = F'' − α²F ≥ 0, so exp(−αx)G does not decrease. It tends to zero at infinity, hence G ≤ 0. This means that exp(αx)F does not increase, and

F(x) ≤ F(a) exp[−α(x − a)]. (16)

**What each derivation assumes**

Both derivations need a real n² and a vertical value N² that is truly the top of the local spectrum. Both also concern the scalar equation, in which ψ and its gradient are continuous.

The first assumes nothing about the existence of modes. It compares two spectral tops and holds even when one or both belong to a continuum. When the fundamental guided mode and the bound lateral mode exist, it also gives the gap (9) and the condition for equality.

The second assumes a guided mode, its positivity, enough smoothness to differentiate F twice, and a positive bound lateral mode X. If the existence of X is not known, one can multiply (15) by F instead, but the last step is then the lateral variational principle of the first derivation. In return, the second route gives local information, namely (15) and the decay bound (16).

Neither derivation orders the higher modes in general. A uniform box with hard walls, width w and height t > w, shows why. The second true mode has an extra vertical node, while the second mode of the reduced lateral problem has an extra lateral node. The reduced value minus the true value is

−(4π²/w² + π²/t²) + (π²/w² + 4π²/t²) = −3π²(1/w² − 1/t²) < 0,

so the second mode is underestimated. On a mesh of 10 by 14 points with unit spacing this difference is −0.107. The formula, with walls 11 and 15 spacings apart, gives −0.113.

Symmetry gives one exception. If n² is even in x, then N² is even too, and the first derivation can be restricted to fields odd in x, because every horizontal slice in (8) is then odd. The method therefore also bounds the lowest laterally odd mode from above. For the rib described below, widened to 4000 nm, the odd values of β²/k² are 10.962 from the method and 10.949 in two dimensions.

**A lower bound and two limits**

Any trial function in (4) bounds β² from below. Take ψ = X(x)Y₀(y), with Y₀ the normalized vertical mode at the centre of the rib, used at every x. The lateral problem then contains, in place of N²,

M²(x) = ∫ [n²Y₀² − Y₀'²/k²] dy.

Inside the rib M² = N_c², the central local value. Beside it, only the etched layer has changed, from core to air. If that layer holds the fraction c of ∫Y₀² dy, then

M² = N_c² − (n_core² − 1)c. (17)

The top of the spectrum of ∂x² + k²M² is a lower bound on β², while β_EI² is an upper bound.

The first limit is a wide rib of width w. Choosing X = (2/w)^(1/2) cos(πx/w) inside the rib and zero outside gives β² ≥ k²N_c² − π²/w². Since N ≤ N_c everywhere, β_EI² ≤ k²N_c². The gap is therefore at most π²/w² and vanishes as the rib widens.

The second limit is a profile that varies smoothly and slowly with x, with a bound normalized vertical mode Y(y;x) at every x and a bound lateral mode X. Use ψ = X(x)Y(y;x). In |∂xψ|² the cross term contains ∫Y∂xY dy = ½ d/dx ∫Y² dy = 0. What remains gives

β² ≥ β_EI² − ∫ X² [∫ (∂xY)² dy] dx.

If the profile depends on x only through x/L, each ∂x brings a factor 1/L, and the gap falls at least as fast as 1/L². At an abrupt sidewall this trial function jumps and its energy is infinite, which is why the fixed profile Y₀ is used for a rib.

**A GaAs rib at 1550 nm**

The rib has a GaAs core on AlGaAs under air, with rough typical indices 3.37, 3.27 and 1. It is 2000 nm wide; the core is 1000 nm thick in the rib and 600 nm thick beside it. Here k = 4.0537 rad/µm, n_core² = 11.3569 and n_sub² = 10.6929.

In a film of thickness t the vertical mode is a cosine with wavenumber κ = k(n_core² − N²)^(1/2). Outside it decays at the rates γ_s = k(N² − n_sub²)^(1/2) and γ_a = k(N² − 1)^(1/2). Continuity of ψ and ψ' fixes the phase at each face, and for the lowest mode

κt = arctan(γ_s/κ) + arctan(γ_a/κ). (18)

In the rib the solution is N² = 11.0545. As a check, κ = 2.229, γ_s = 2.438 and γ_a = 12.85 per µm, and the two arctangents are 0.830 and 1.399. Their sum, 2.229, equals κt. Beside the rib N² = 10.8169.

The lateral problem is a symmetric slab with these two values. Its even mode obeys q tan(qw/2) = γ, with q² = k²N_c² − β_EI² and γ² = β_EI² − k²N_s². The solution is β_EI²/k² = 10.9905, for which q = 1.025 and γ = 1.689 per µm.

A direct finite-difference solution of (1) in two dimensions gives β²/k² = 10.97692, 10.97500 and 10.97451 on meshes of 50, 25 and 12.5 nm. The successive changes, 0.00192 and 0.00049, fall by nearly the factor four of a second-order method. Extrapolation gives 10.97435, written below as 10.9744. The two available extrapolations differ by 1.6 × 10⁻⁵, and a larger box changes the value by 4 × 10⁻⁷.

For the lower bound, c = 0.1915, and (17) gives M² = 11.0545 − 10.3569 × 0.1915 = 9.071. The resulting bracket is

10.9461 < 10.9744 < 10.9905.

The gap is 10.9905 − 10.9744 = 0.016, or 0.27 rad²/µm² in β². This is 0.15% of β². What confines the light laterally, however, is the excess of β²/k² over the side value 10.8169. The true excess is 0.157, so relative to it the method errs by about 10%. In effective index, β_EI/k = 3.3152 compares with β/k = 3.3128, an overestimate of 0.0024. The propagation constants are 13.439 and 13.429 rad/µm.

On the finest mesh A/k² = 0.0066 and B/k² = 0.0096, so the vertical mismatch supplies about 41% of the gap and the lateral mismatch 59%. The bound (16) has α = k(0.157)^(1/2) = 1.61 per µm, so F falls by at least a factor e in every 0.62 µm beside the rib.

The inequality was also tested on 150 random profiles on the 10 by 14 mesh, with k = 1 and n² between 0 and 3. The smallest gap was 0.08 in mesh units. For 150 profiles of the form a(x) + b(y) the gap was zero to within 3 × 10⁻¹⁴.

**When the side region guides nothing**

At vertical cutoff the decay rate into the lower cladding is zero, and (18) reduces to κt = arctan(γ_a/κ) with N² = n_sub². For these indices the cutoff thickness is 398 nm. A deeper etch that leaves 300 nm beside the rib therefore leaves no bound vertical mode there, and the correct side value is n_sub² = 10.6929.

With it the method gives β²/k² = 10.981. The two-dimensional value on the 25 nm mesh is 10.943, so the bound holds. If the index of air is used at the sides instead, the result is 10.925, which is too low by nearly 0.02. As for the first rib, the 25 nm mesh lies 0.0007 too high. The mesh-converged value is 10.942, and the shortfall is 0.017. The proof shows what has failed: (6) does not hold with N² = 1, because the field beside the rib is mostly not in air. About 56% of the power there lies in the lower cladding, 38% in the remaining core layer and 6% in air.

**The model beside a real rib**

Micrometre-scale GaAs/AlGaAs ribs are real devices, but the indices here are rough, and the exact values depend on the aluminium content and the wavelength. Real ribs also break the scalar assumption, because the electric field component normal to an interface jumps. Semivectorial solutions, which keep one transverse field component and its jumps, lower the effective index by 0.0012 for a mainly lateral electric field and by 0.006 for a mainly vertical one. The second result, about 3.307, lies below even the scalar lower bound of 3.3085. Full-vector solutions give nearly the same indices, 3.3117 and 3.3068. The first happens to lie inside the scalar bracket and the second lies outside it. The bracket is proved for the scalar mode only and guarantees nothing for the vector modes.

With a rough thermal coefficient of 2 × 10⁻⁴ per K, a change of 20 K shifts the material index by 0.004. This is more than the scalar error of 0.0024 found above, but less than the difference of more than 0.008 between the effective-index value and the semivectorial one for a mainly vertical field. That difference compares the scalar method with a polarized mode. In practice the two slab problems are solved with the TE or TM interface conditions of the polarization in question. For this rib the method then lies about 0.003 above the full-vector index for either polarization, but the proof given here does not cover that version. A real lower cladding is also finite. For 3000 nm above a GaAs substrate, the factor exp(−2γd) is about 2.5 × 10⁻⁶, with γ the decay rate into the cladding and d its thickness. This indicates weak leakage but is not a computed loss. The remaining values are listed in the numerical output.

Table of computed values

```
wavelength: 1550 nm
vacuum wavenumber k: 4.0537 rad/um
indices core, lower cladding, air: 3.37, 3.27, 1.0
rib width: 2000 nm
core thickness in rib: 1000 nm
core thickness beside rib: 600 nm
vertical N^2 and N in rib: 11.05451, 3.32483
vertical N^2 and N beside: 10.81690, 3.28891
effective-index (beta_EI/k)^2: 10.99054
2D (beta/k)^2, mesh 50.0 nm: 10.97692
2D (beta/k)^2, mesh 25.0 nm: 10.97500
2D (beta/k)^2, mesh 12.5 nm: 10.97451
2D (beta/k)^2, extrapolated: 10.97435
change between two extrapolations: -1.6e-05
change with larger box: 3.9e-07
fraction c of Y0^2 in etched layer: 0.1915
fixed-profile side value M^2: 9.0709
lower bound on (beta/k)^2: 10.94608
gap (beta_EI^2 - beta^2)/k^2: 0.01619
gap beta_EI^2 - beta^2: 0.2660 rad^2/um^2
vertical mismatch A/k^2 (finest mesh): 0.00659
lateral mismatch B/k^2 (finest mesh): 0.00958
sum (A+B)/k^2 (finest mesh): 0.01617
lower bound: index 3.30849, beta 13.4115 rad/um
2D scalar: index 3.31276, beta 13.4288 rad/um
effective-index: index 3.31520, beta 13.4387 rad/um
index overestimate: 0.00244
random profiles tested: 150
smallest gap, random profiles (mesh units): 0.0825
largest |gap|, separable profiles: 3e-14
second-mode gap, uniform box (mesh units): -0.1073
cutoff thickness of side slab: 398 nm
deeper etch, core left beside rib: 300 nm
deeper etch, lower-cladding n^2: 10.69290
deeper etch, air as side index (beta/k)^2: 10.9253
deeper etch, 2D (beta/k)^2, 25 nm mesh: 10.9430
deeper etch, correct side index (beta/k)^2: 10.9806
semivectorial Ex minus scalar index: -0.00116
  its change from 50 to 25 nm mesh: 2.0e-05
semivectorial Ey minus scalar index: -0.00607
  its change from 50 to 25 nm mesh: 1.5e-04
rough dn/dT: 2e-04 1/K; temperature change: 20 K
thermal index change: 0.0040
assumed lower cladding thickness: 3000 nm
rough leakage factor exp(-2 gamma d): 2.5e-06
```
